\section*{Mermin's correction and the diffusion pole of neutral carriers}

\section{What plain relaxation loses}

\textbf{Q.} I already have a relaxation-time Boltzmann equation that gives the mobility. Why should it need a correction before I ask for a density response?

\textbf{A.} Take an isotropic band $\varepsilon=\hbar^2k^2/2m$, velocity $\mathbf v=\hbar\mathbf k/m$, one constant relaxation time $\tau$, and a weak potential energy $U e^{i(\mathbf q\cdot\mathbf r-\omega t)}$. With collisions that restore the global equilibrium $f_0(\varepsilon-\mu)$,
\begin{equation}
\partial_t f+\mathbf v\cdot\nabla f-\frac1\hbar\nabla U\cdot\nabla_{\mathbf k}f=-\frac{f-f_0}{\tau}.
\label{plain}
\end{equation}
Write $\sum$ for $2\int d^3k/(2\pi)^3$, so that $n=\sum f$ and the particle current is $\mathbf j=\sum\mathbf v f$. The force term is a total derivative in $\mathbf k$ and sums to zero. What remains, for the amplitudes, is
\begin{equation}
-i\omega\,\delta n+i\mathbf q\cdot\mathbf j=-\frac{\delta n}{\tau}.
\label{loss}
\end{equation}
Collisions destroy any excess of particles within $\tau$. A mobility calculation does not notice, because in a uniform field $\delta n=0$. A density response does.

\textbf{Q.} What should the collisions do instead?

\textbf{A.} They should relax $f$ towards equilibrium at the density actually present at that point. The lattice may take up momentum and energy, but it may not take up carriers. To first order,
\begin{equation}
f_{\rm loc}=f_0(\varepsilon-\mu-\delta\mu)=f_0+w\,\delta\mu,\qquad w=-\frac{\partial f_0}{\partial\varepsilon}.
\end{equation}
Equal densities, $\sum f_{\rm loc}=\sum f$, require
\begin{equation}
\delta\mu=\frac{\delta n}{N_0},\qquad N_0=\sum w=\frac{\partial n}{\partial\mu}.
\label{match}
\end{equation}
This is Mermin's correction. The right side of (\ref{loss}) becomes zero.

\textbf{Q.} Surely local equilibrium should contain the total energy $\varepsilon+U$, not $\varepsilon$ alone.

\textbf{A.} Try it: $f_0(\varepsilon+U-\mu-\delta\mu')=f_0+w(\delta\mu'-U)$. The density condition then fixes $\delta\mu'-U=\delta n/N_0$, and $f_{\rm loc}$ is the same function. In this linear theory the choice relabels $\delta\mu$ and changes nothing else.

\section{The density response}

\textbf{Q.} Then solve it, and show me where each sign comes from.

\textbf{A.} Let $f_1$ be the amplitude of $f-f_0$. Since $\nabla_{\mathbf k}f_0=-\hbar\mathbf v\,w$, the force term on the left is $+i\mathbf q\cdot\mathbf v\,U w$. Moving it to the right and multiplying by $\tau$ gives
\begin{equation}
(s+i\mathbf q\cdot\mathbf v\tau)f_1=w\left(\frac{\delta n}{N_0}-i\mathbf q\cdot\mathbf v\tau\,U\right),\qquad s=1-i\omega\tau .
\label{lin}
\end{equation}
Define $\langle X\rangle=\sum wX/N_0$ and
\begin{equation}
J=\left\langle\frac1{s+i\mathbf q\cdot\mathbf v\tau}\right\rangle,\qquad
A=\left\langle\frac{i\mathbf q\cdot\mathbf v\tau}{s+i\mathbf q\cdot\mathbf v\tau}\right\rangle=1-sJ .
\label{JA}
\end{equation}
The last equality follows by writing the numerator as $(s+i\mathbf q\cdot\mathbf v\tau)-s$. Divide (\ref{lin}) by the bracket on its left and sum over $\mathbf k$:
\begin{equation}
\delta n=J\,\delta n-N_0A\,U .
\end{equation}
From (\ref{JA}), $J=(1-A)/s$, so $1-J=(s-1+A)/s=(A-i\omega\tau)/s$. Therefore
\begin{equation}
\chi=\frac{\delta n}{U}=-N_0\frac{A}{1-J}=-N_0\frac{sA}{A-i\omega\tau}.
\label{chi}
\end{equation}
Plain relaxation lacks the term $J\,\delta n$ and gives $\chi_{\rm plain}=-N_0A$.

\textbf{Q.} Is there a limit in which I know the answer beforehand?

\textbf{A.} A static potential. At $\omega=0$ we have $s=1$, and (\ref{chi}) gives $\chi=-N_0$ for every $q\neq0$. That is what equilibrium in a slowly varying potential demands: $\mu$ is replaced by $\mu-U$.

\textbf{Q.} And is this the same object as Mermin's formula with a complex frequency?

\textbf{A.} Yes, in its semiclassical form. Without collisions the response at complex frequency $z$ is $\chi_0(q,z)=-N_0\langle\mathbf q\cdot\mathbf v/(\mathbf q\cdot\mathbf v-z)\rangle$, with static value $-N_0$. For $z=\omega+i/\tau$,
\begin{equation}
i\tau(\mathbf q\cdot\mathbf v-z)=i\mathbf q\cdot\mathbf v\tau-i\omega\tau+1=s+i\mathbf q\cdot\mathbf v\tau ,
\end{equation}
so $-N_0A=\chi_0(q,\omega+i/\tau)$. Divide numerator and denominator of (\ref{chi}) by $-i\omega\tau$ and use $s/(-i\omega\tau)=1+i/\omega\tau$:
\begin{equation}
\chi=\frac{(1+i/\omega\tau)\,\chi_0(q,\omega+i/\tau)}
{1+(i/\omega\tau)\,\chi_0(q,\omega+i/\tau)/\chi_0(q,0)} .
\end{equation}

\section{Long wavelength}

\textbf{Q.} So far there is no diffusion in sight.

\textbf{A.} It appears when carriers travel much less than a wavelength between collisions. Let $x$ be the direction of $\mathbf q$ and set
\begin{equation}
D=\langle v_x^2\rangle\tau,\quad a=Dq^2\tau,\quad \kappa_4=\frac{\langle v_x^4\rangle}{\langle v_x^2\rangle^2}.
\end{equation}
Expand $1/(s+iqv_x\tau)$ in powers of $qv_x\tau/s$. Odd powers average to zero because $w$ is even in $v_x$, leaving
\begin{equation}
J=\frac1s-\frac{a}{s^3}+\frac{\kappa_4a^2}{s^5}-\dots,\qquad A=1-sJ=\frac a{s^2}-\dots
\label{exp}
\end{equation}
Put the leading $A$ into (\ref{chi}) and divide by $\tau$:
\begin{equation}
\chi\simeq-N_0\frac{Dq^2/s}{Dq^2/s^2-i\omega}.
\label{long}
\end{equation}
If also $\omega\tau\ll1$, then $s\to1$ and
\begin{equation}
\chi\simeq-N_0\frac{Dq^2}{Dq^2-i\omega}.
\label{diff}
\end{equation}
The ratio $\omega/Dq^2$ is free. The pole is at $\omega=-iDq^2$: with the time factor $e^{-i\omega t}$, a density wave left to itself decays as $e^{-Dq^2t}$. In real space (\ref{diff}) reads $\partial_t\delta n=D\nabla^2\delta n+N_0D\nabla^2U$, which is diffusion plus drift.

\textbf{Q.} What if $\omega\tau$ is not small?

\textbf{A.} At fixed $\omega\neq0$ and $q\to0$, the term $Dq^2/s^2$ in the denominator of (\ref{long}) drops out. Using $N_0D=n\tau/m$, shown next,
\begin{equation}
\chi\to\frac{N_0Dq^2}{i\omega(1-i\omega\tau)}=\frac{nq^2}{m(\omega^2+i\omega/\tau)} .
\end{equation}
This is the Drude response; for $\omega\tau\gg1$ it becomes the free-particle value $nq^2/m\omega^2$. The diffusion form should not be used there.

\textbf{Q.} Is this $D$ the one tied to the mobility?

\textbf{A.} Apply a uniform steady force $F$ along $x$. Then $f_1=\tau Fv_xw$, so $j=\tau FN_0\langle v_x^2\rangle=N_0DF$. The mobility is $b=ej/(nF)$, hence
\begin{equation}
\frac Db=\frac n{eN_0}.
\label{einstein}
\end{equation}
This Einstein relation did not use the shape of the band. For the parabolic band, integration by parts gives
\begin{equation}
N_0\langle v_x^2\rangle=-\sum\frac{v_x}{\hbar}\frac{\partial f_0}{\partial k_x}
=\sum\frac{f_0}{\hbar}\frac{\partial v_x}{\partial k_x}=\frac nm ,
\end{equation}
so $D=n\tau/(mN_0)$ and $b=e\tau/m$. For Maxwell statistics $N_0=n/k_BT$ and $D=bk_BT/e$.

\section{How far the pole survives}

\textbf{Q.} You expanded in $q$. Is the pole real, or a product of the expansion?

\textbf{A.} By (\ref{chi}) the free decay satisfies $J=1$. Put $\omega=-i\gamma$, $g=\gamma\tau$, $s=1-g$. Multiplying $J=1$ by $s$ and using (\ref{exp}),
\begin{equation}
g=\frac a{s^2}-\frac{\kappa_4a^2}{s^4}+\dots=a(1+2g)-\kappa_4a^2+\dots=a+(2-\kappa_4)a^2+\dots
\label{shift}
\end{equation}
For Maxwell carriers $\kappa_4=3$ and $g=a-a^2+\dots$. To go beyond the series, use $1/(s+iX)=\int_0^\infty e^{-(s+iX)u}du$, valid for ${\rm Re}\,s>0$. With $\ell=\tau\sqrt{k_BT/m}$, the Gaussian average gives
\begin{equation}
J=\int_0^\infty e^{-su-q^2\ell^2u^2/2}\,du .
\end{equation}
For real $s$ this falls steadily from $\sqrt{\pi/2}/(q\ell)$ at $s=0$ to a value below 1 at $s=1$. An isolated mode with $\gamma<1/\tau$ therefore exists when $q\ell<\sqrt{\pi/2}$. For larger $q\ell$ no root with ${\rm Re}\,s>0$ is left. A complex $s$ in that half-plane does not help: ${\rm Im}\,J$ is then the integral of a sine against a positive decreasing weight, which is not zero. The decay of the density does not change abruptly at this point, however. The integral for $J$ converges for every $s$ and grows without bound as $s\to-\infty$, so its real root crosses to $s<0$, where $\gamma>1/\tau$. It is then no longer an isolated mode of the kinetic equation, but a density wave that starts with thermal velocities still decays at this rate at long times: for $q\ell=1.6$ the root is $s=-0.458$ and $\gamma\tau=1.458$.

\textbf{Q.} And a degenerate gas?

\textbf{A.} There $w$ selects the Fermi speed $v_F$. With $y=qv_F\tau$, the angular average is $J=\arctan(y/s)/y$. For real $s>0$ the arctangent lies between 0 and $\pi/2$, so $J=1$ has a root only when $y<\pi/2$. It is $s=y\cot y$, and
\begin{equation}
\gamma\tau=1-y\cot y=\frac{y^2}3+\frac{y^4}{45}+\dots=a+\frac{a^2}5+\dots,\qquad a=\frac{y^2}3 .
\end{equation}
This agrees with (\ref{shift}), since $\kappa_4=(1/5)/(1/3)^2=9/5$. The correction has the opposite sign to the Maxwell one.

\textbf{Q.} Can I picture the corrected collision term without distribution functions?

\textbf{A.} For Maxwell carriers with no driving potential, yes. Each carrier flies freely for an exponentially distributed time of mean $\tau$, then draws a fresh thermal velocity and continues from the same place. That is (\ref{plain}) with $f_0$ replaced by $f_{\rm loc}$. A simulation of 200\,000 such Maxwell carriers with $q\ell=0.3$ left a cosine density wave with 0.2005 of its initial amplitude after $20\tau$; the kinetic equation gives 0.2010. The statistical error is about $0.7/\sqrt{200\,000}\approx0.002$. Pure diffusion would give $e^{-0.09\times20}=0.165$, outside that error.

\section{Electrons that behave as if neutral}

\textbf{Q.} Electrons are charged. Where would I use a neutral response?

\textbf{A.} First see what the charge does. In a material of permittivity $\epsilon_s$, a density wave creates its own potential energy $U=e^2\delta n/(\epsilon_sq^2)$. Inserting this in (\ref{diff}) gives
\begin{equation}
Dq^2-i\omega=-N_0D\frac{e^2}{\epsilon_s}\quad\Rightarrow\quad
\gamma=Dq^2+\frac{\sigma}{\epsilon_s},\qquad \sigma=e^2N_0D=neb .
\end{equation}
The formula needs $\gamma\tau\ll1$; for $\sigma\tau/\epsilon_s>1/4$ a long density wave oscillates as it decays. Either way, a lone charged species has no decay rate vanishing with $q$. Minority electrons in p-type material are different, because the majority holes move to cancel their field.

\textbf{Q.} Give me numbers.

\textbf{A.} Take p-type GaAs at 300 K with rough typical values: $m=0.067$ free masses, $b=4000$ cm$^2$/Vs, $10^{17}$ cm$^{-3}$ holes. Steady light holds a mean electron density of $10^{14}$ cm$^{-3}$, weakly modulated with a period of 2 $\mu$m. With $k_BT=25.85$ meV,
\begin{align}
\tau&=mb/e=0.152\ {\rm ps},\qquad \ell=39.7\ {\rm nm},\\
D&=4000\times0.02585=103\ {\rm cm^2/s},\\
q&=2\pi/(2\ \mu{\rm m})=3.14\times10^4\ {\rm cm^{-1}},\\
Dq^2&=1.02\times10^{11}\ {\rm s^{-1}},\qquad a=0.0156 .
\end{align}
The diffusion decay time is 9.80 ps. The full condition $J=1$ gives 9.94 ps, a rate 1.5\% lower; $-a^2$ in (\ref{shift}) predicts 1.6\%. With this single relaxation time, the decay rate would reach $1/\tau$, and the root would stop being an isolated mode, at a period of $2\pi\ell/\sqrt{\pi/2}=199$ nm. Slower energy exchange, treated in the last section, raises that limit: to about 380 nm if the energy relaxes in $\tau_E=1$ ps, the period at which the rate reaches $1/\tau_E$.

\textbf{Q.} And the driven response, with and without the correction?

\textbf{A.} Here $N_0=10^{14}/0.02585=3.87\times10^{15}$ cm$^{-3}$eV$^{-1}$. Let $U$ be the total potential energy felt by the electrons, including the field of all carriers. A static amplitude of 1 meV, 3.9\% of $k_BT$, moves $3.87\times10^{12}$ cm$^{-3}$. A static electrostatic potential applied from outside would have to be about 550 times larger, because the holes screen it. At 16.2 GHz, where $\omega=Dq^2$, the values of $-\chi/N_0$ are
\begin{align}
\text{full corrected response:}\quad&0.485+0.507\,i,\\
\text{diffusion form:}\quad&0.500+0.500\,i,\\
\text{plain relaxation:}\quad&0.0149+0.0004\,i .
\end{align}
The near-equal real and imaginary parts mean that the density lags its static response by about an eighth of a period. The first two lines differ by an amount of order $a$. The digits of the first belong to the single relaxation time; if the energy relaxes in 1 ps, it becomes $0.463+0.503\,i$. Plain relaxation is too small by a factor of about 47, since it removes the excess carriers before they can accumulate.

\section{What the model leaves out}

\textbf{Q.} Do the holes really remove the 55\% that $\sigma/\epsilon_s$ would add to $Dq^2$ here?

\textbf{A.} Nearly. Treat both species by drift and diffusion, with $r_{n,p}=\sigma_{n,p}/\epsilon_s$:
\begin{align}
\gamma\,\delta n&=Dq^2\delta n+r_n(\delta n-\delta p),\\
\gamma\,\delta p&=D_pq^2\delta p-r_p(\delta n-\delta p).
\end{align}
The second line gives $\delta p=r_p\delta n/(r_p+D_pq^2-\gamma)$, and the first becomes
\begin{equation}
\gamma=Dq^2+r_n\frac{D_pq^2-\gamma}{r_p+D_pq^2-\gamma}.
\end{equation}
For a hole mobility of 250 cm$^2$/Vs and relative permittivity 12.9, in units of $Dq^2$, $r_n=0.55$, $r_p=34$ and $D_pq^2=1/16$. The shift is $-1.5\%$. It is negative because holes diffuse more slowly than electrons and hold them back.

\textbf{Q.} One time $\tau$ randomizes momentum and energy together. Is that credible?

\textbf{A.} It is the weakest assumption here. Let momentum relax in $\tau$, but let carriers reach the thermal energy distribution in $\tau_E\geq\tau$; the other collisions only redirect them. With $\beta=\tau/\tau_E$ and $\bar f$ the average of $f_1$ over directions at fixed energy, free decay obeys
\begin{equation}
(s+i\mathbf q\cdot\mathbf v\tau)f_1=(1-\beta)\bar f+\beta w\,\delta n/N_0 .
\end{equation}
Let $L$ be the average of $1/(s+i\mathbf q\cdot\mathbf v\tau)$ over directions. Dividing, averaging over directions and solving for $\bar f$, then summing over energy, gives
\begin{equation}
\left\langle\frac{\beta L}{1-(1-\beta)L}\right\rangle=1 .
\end{equation}
Put $L=1+\delta$ and $\kappa=(1-\beta)/\beta=\tau_E/\tau-1$. The fraction is $(1+\delta)/(1-\kappa\delta)=1+(1+\kappa)(\delta+\kappa\delta^2)+\dots$, so $\langle\delta\rangle+\kappa\langle\delta^2\rangle=0$ to second order. For Maxwell carriers $\langle\delta\rangle=J-1=g-a+a^2$ to this order. To first order $\delta=a-q^2v^2\tau^2/3$, and $\langle v^4\rangle=15(k_BT/m)^2$ gives $\langle\delta^2\rangle=(15/9-1)a^2$. Hence
\begin{equation}
\gamma\tau=a-a^2\left[1+\frac23\left(\frac{\tau_E}\tau-1\right)\right]+\dots
\end{equation}
Fast carriers spread first and leave the slow ones behind. The expansion needs $Dq^2\tau_E\ll1$. For a rough $\tau_E=1$ ps this product is 0.10; the formula gives a shift of $-7.3\%$ from $Dq^2$, and the numerical solution of the two-time model gives $-6.4\%$.

\textbf{Q.} How should I read the 10 ps for a real sample?

\textbf{A.} As a rough estimate once the mobility is known. Slow energy exchange and the holes together lower the rate by about 8\%, which gives 10.6 ps, but these shifts do not bound the error. Real GaAs scatters electrons largely by polar optical phonons, whose rate depends on energy, so constant $\tau$ fails; the two-time model sizes only the slow energy exchange. Nonparabolicity, with $\varepsilon(1+\alpha\varepsilon)=\hbar^2k^2/2m$ and the two-band estimate $\alpha=(1-0.067)^2/(1.42\ {\rm eV})$, lowers $D$ by 7.3\% at fixed $\tau$. At fixed mobility and negligible degeneracy, (\ref{einstein}) leaves $D$ unchanged. Recombination in a rough 10 ns adds 0.1\% to the rate, and the L valleys hold about 0.03\% as many electrons as the central valley. Momentum exchange between electrons and moving holes is not included. The mobility itself varies with doping and sample quality, and $D$ follows it in proportion. The remaining small corrections are in the numerical output.

\section*{Computed results}
\begin{verbatim}
INPUTS (rough typical values, p-type GaAs)
temperature: 300 K
electron mass / free mass: 0.067
electron mobility: 4000 cm2/Vs
grating period: 2 um
electron density: 1e+14 cm^-3
hole density: 1e+17 cm^-3
hole mobility: 250 cm2/Vs
relative permittivity: 12.9
energy relaxation time: 1 ps
recombination lifetime: 10 ns
band gap: 1.42 eV
L valley offset: 0.29 eV
L density-of-states mass / free mass: 0.56
RESULTS
kT: 25.85 meV
relaxation time tau: 0.1524 ps
thermal speed sqrt(kT/m): 2.605e+07 cm/s
mean free path: 39.69 nm
diffusion constant D: 103.4 cm2/s
wave number q: 3.142e+04 cm^-1
x = q times mean free path: 0.1247
a = D q^2 tau: 0.01555
diffusion rate D q^2: 1.021e+11 s^-1
diffusion decay time: 9.798 ps
kinetic pole decay time: 9.944 ps
kinetic rate shift from D q^2: -1.47 %
same shift from a - a^2: -1.56 %
shortest period with isolated mode: 199 nm
frequency at omega = D q^2: 16.24 GHz
-chi/N0 there, with Mermin correction: 0.48506 +0.50717 i
-chi/N0 there, diffusion form: 0.50000 +0.50000 i
-chi/N0 there, plain relaxation: 0.01487 +0.00044 i
N0: 3.868e+15 cm^-3 eV^-1
potential amplitude: 1 meV
static density amplitude: 3.868e+12 cm^-3
potential amplitude / kT: 0.03868
NEGLECTED EFFECTS (rate shifts relative to D q^2 unless named)
slow energy exchange, total shift: -6.38 %
same from second-order formula: -7.32 %
electron field without holes: 55 %
electron field screened by holes: -1.52 %
recombination: 0.098 %
nonparabolic band, D at fixed tau: -7.3 %
L to Gamma valley population ratio: 0.0325 %
degeneracy, D/mobility: 0.00812 %
quantum shift of static response: -0.00362 %
random-flight wave amplitude at 20 tau, x=0.3: 0.2005
kinetic wave amplitude at 20 tau, x=0.3: 0.201
\end{verbatim}
